Cube-root growth of Cu₆Sn₅ scallops at nearly constant interface area

Suppose that the scallops of Cu₆Sn₅ between copper and molten tin have a mean radius of 1.09 µm after 60 s, and that their size after 600 s is wanted. The radius at the start was 0.50 µm. A parabolic law, the usual choice for a layer that grows by diffusion through itself, gives √[0.50² + 10(1.09² − 0.50²)] = 3.10 µm. In the model treated here the answer is 2.28 µm, so the parabolic extrapolation is about 36 % too high relative to it. In this model copper does not cross the layer. It passes through narrow liquid channels between the scallops, and coarsening removes channels while it makes the remaining ones longer. This gives a cube-root law if the channels are slots with parallel walls and their width stays constant, which in turn rests on the assumption that scallops exchange copper over a distance proportional to their mean size.

There is a second difficulty. If the channel width and the rate of copper exchange between scallops are both prescribed, the copper supply and the constant area impose two conditions on one unknown, the composition of the melt. The second derivation below removes this conflict.

**The model and the result**

N hemispherical scallops of radii R stand on a copper plate. The mean radius is R̄, and x = R/R̄ has moments mₙ = ⟨xⁿ⟩, so that m₁ = 1. The scallops cover the footprint A and have the volume V:

A = πΣR² = πN m₂R̄²

V = (2π/3)ΣR³ = (2π/3)N m₃R̄³

The area between scallops and melt is 2πΣR² = 2A. It is nearly constant if the scallops cover nearly the whole plate. Circular footprints are poorly suited to this: equal circles leave 9 % of the plate open even in the densest packing, and filling the holes would take ever smaller circles in special places. The hemisphere therefore stands for a scallop with a polygonal footprint, and serves only to relate area, perimeter, volume and curvature to a single radius.

Channels of width δ separate neighbours. Each scallop owns half the channel along its perimeter, 2πR·δ/2, so the open area is

S = πδΣR = πδN R̄.

The result is

R̄³ = R̄₀³ + Kt, K = 9Pδ/(2m₃),

where P, defined next, measures the copper supply. For a steady size distribution that grew from one whose upper tail vanishes faster than any power, K is also 3G/4, where G measures the exchange of copper between scallops.

**First derivation: the copper balance of the whole layer**

Let D be the diffusivity of copper in the melt and Δc the drop of its number density along a channel. The channel is about as long as the scallops are high, so its length is taken as R̄. The copper flux density is then DΔc/R̄. This treats the channel as a slot with parallel walls, which is not the gap between two true hemispheres. That gap widens with height z as δ + z²/R. For a neck of 4.9 nm it would conduct about 7 times more than the slot at R = 0.5 µm and 14 times more at 2.28 µm, the supply per scallop would rise roughly as √R̄, and a fixed neck would give growth near t^(2/5). The neck that passes the supply found below would be about 0.1 nm or less, smaller than an atom. The link between constant width and the cube root, and the value of the width itself, therefore belong to the slot geometry. The melt above is saturated, so all arriving copper is deposited. The channel walls are assumed to take up no copper on the way. This is a strong assumption, because the channels are much narrower than they are long, and the second derivation places the scallop surfaces in local equilibrium with the melt. Walls that obeyed the same equilibrium would collect the copper near the lower end of the channel and close it there. If Ω is the compound volume per copper atom, the volume grows at the rate

dV/dt = ΩDΔc S/R̄ = P S/R̄, with P = ΩDΔc.

Inserting S gives

dV/dt = πPδN.

The radius has cancelled: the average supply per scallop does not depend on the mean radius, because a longer mean perimeter is offset by longer channels. The total supply falls because N falls.

Constant footprint gives N = A/(πm₂R̄²). This turns the volume and its growth rate into

V = (2m₃/3m₂) A R̄

dV/dt = PδA/(m₂R̄²).

Now assume that the size distribution is self-similar, so that m₂ and m₃ are constant, and that δ is constant. Differentiating the first line and equating it to the second gives

(2m₃/3m₂) A dR̄/dt = PδA/(m₂R̄²).

A and m₂ cancel, and

R̄² dR̄/dt = 3Pδ/(2m₃).

The left side is one third of d(R̄³)/dt. Integration gives R̄³ = R̄₀³ + Kt with K = 9Pδ/(2m₃).

For t much shorter than R̄₀³/K the growth is linear, R̄ ≈ R̄₀ + Kt/(3R̄₀²). For t much longer, the start is forgotten and R̄ ≈ (Kt)^(1/3). Two quantities remain open: the width δ and the moment m₃.

**Second derivation: the exchange between single scallops**

When a hemisphere grows by dR, its curved surface grows by 4πR dR and its volume by 2πR² dR. The ratio is 2/R. With an interface tension γ, depositing the volume Ω therefore costs the energy 2γΩ/R. Here γ is isotropic, and the energy difference between covered and bare substrate is left out. The melt is nearly pure tin, so the tin activity is fixed and the copper must pay this cost. For dilute copper, equilibrium requires kT ln(c_R/c_e) = 2γΩ/R, where c_e is the solubility at a flat interface. To first order in l/R,

c_R = c_e(1 + l/R), l = 2γΩ/(kT).

Write the mean copper density of the melt as c_e(1 + l/R_c), which defines the critical radius R_c. Copper diffuses between this mean melt and a scallop over a length λR̄, with λ of order one. This is a mean-field closure: it ignores which scallops are neighbours. The growth rate is then

dR/dt = ΩD[c_e(1 + l/R_c) − c_e(1 + l/R)]/(λR̄) = (G/R̄)(1/R_c − 1/R),

G = ΩD c_e l/λ.

Scallops larger than R_c grow and smaller ones dissolve.

*The gap adjusts itself.* No constant area is assumed yet. The copper balance requires 2πΣR² dR/dt = PS/R̄, that is

2πG(ΣR²/R_c − ΣR) = PS,

1/R_c = [ΣR + PS/(2πG)]/ΣR².

The footprint changes at the rate

dA/dt = 2πΣR dR/dt = (2πG/R̄)(ΣR/R_c − N).

Scallops that vanish do so with zero footprint and add no further term. Insert 1/R_c and use ΣR = NR̄ and ΣR² = N m₂R̄²:

dA/dt = PS/(m₂R̄²) − (2πGN/R̄)(1 − 1/m₂).

The plate is fixed, so dS/dt = −dA/dt. Taking out the factor P/(m₂R̄²) gives

dS/dt = −[P/(m₂R̄²)](S − S*), S* = 2πGN R̄(m₂ − 1)/P.

Comparison with S = πδN R̄ shows that S* belongs to the width

δ* = 2(m₂ − 1)G/P.

A gap that is too wide admits more copper and closes; one that is too narrow starves the layer, and dissolving scallops open it. The relaxation time m₂R̄²/P is short compared with the ripening time, of order R̄³/G, if R̄ ≫ G/P. Under this condition δ stays close to δ*, the open fraction S/A = δ/(m₂R̄) is small, and the area is nearly constant. The constancy is thus a consequence of the exchange law and the balance, with an error of order δ/R̄.

To leading order dA/dt = 0, and the equation for dA/dt gives ΣR/R_c = N, or R_c = R̄.

Both P and G contain ΩD, so the diffusivity drops out of the width:

δ* = 2(m₂ − 1)(c_e/Δc)l/λ.

*The steady size distribution.* With R_c = R̄ the growth law reads dR/dt = (G/R̄²)(1 − 1/x). Define v by R̄² dR̄/dt = vG. From x = R/R̄,

dx/dt = (1/R̄)dR/dt − (x/R̄)dR̄/dt = (G/R̄³)w(x), w = 1 − 1/x − vx.

Use the dimensionless time τ with dτ = G dt/R̄³. Then d ln R̄/dτ = v. Constant footprint with constant m₂ makes N proportional to R̄⁻², so d ln N/dτ = −2v. The number density in x is Nφ(x), and its continuity equation ∂(Nφ)/∂τ + ∂(Nφw)/∂x = 0 becomes, for a steady φ,

(φw)′ = 2vφ.

If v is constant, R̄² dR̄/dt = vG integrates at once to the cube-root law with K = 3vG.

Which v is possible? The zeros of w solve vx² − x + 1 = 0.

For v > 1/4 there are none, and w is negative everywhere. At large x, w ≈ −vx, so (φw)′/(φw) = 2v/w ≈ −2/x. Then φw falls as x⁻² and φ as x⁻³, which makes m₂ diverge. A finite footprint excludes this case.

For v < 1/4 there are two zeros, and the steady distribution ends at the lower one, x₁. Beyond x₁ scallops would drift towards the upper zero and pile up there in a density that cannot be normalised. Let φ vary as (x₁ − x)^p near the edge. Then φw varies as (x₁ − x)^(p+1), and (φw)′ = 2vφ requires (p + 1)w′(x₁) = 2v. With v = (x₁ − 1)/x₁² one has w′(x₁) = 1/x₁² − v = (2 − x₁)/x₁², hence

p + 1 = 2(x₁ − 1)/(2 − x₁).

The drift stretches the top of the distribution smoothly and so preserves p. The initial edge therefore selects v. A finite step has p = 0, which gives x₁ = 4/3, v = 3/16 and K = 9G/16. A tail that vanishes faster than any power corresponds to p → ∞, which gives x₁ = 2, v = 1/4 and K = 3G/4. This last limit is a plausible selection argument, not a proof of convergence.

For v = 1/4, w = −(2 − x)²/(4x). Let J = −φw, so that φ = 4xJ/(2 − x)² and J′ = −φ/2. Then

J′/J = −2x/(2 − x)² = −4/(2 − x)² + 2/(2 − x),

where x was written as 2 − (2 − x). Integration gives

J = C(2 − x)⁻² exp[−4/(2 − x)].

Integrating J′ = −φ/2 from 0 to 2, with J(2) = 0 and φ normalised, gives J(0) = 1/2. Hence Ce⁻²/4 = 1/2, C = 2e², and

φ = 8e² x(2 − x)⁻⁴ exp[−4/(2 − x)], 0 < x < 2.

For m₂, substitute s = 4/(2 − x), so that x = 2 − 4/s and dx = 4ds/s². Then

φ dx = (e²/4)(s² − 2s)e⁻ˢ ds, 2 < s < ∞,

x²(s² − 2s) = 4(s² − 2s) − 16s + 48 − 32/s.

The first term contributes 4 by normalisation. The next two cancel, because the integral of s e⁻ˢ from 2 to ∞ is 3e⁻² and that of e⁻ˢ is e⁻². The last leaves

m₂ = 4 − 8e²E₁(2) = 1.109,

where E₁(2) is the integral of e⁻ˢ/s from 2 to ∞.

*Agreement of the two forms of K.* Multiply (φw)′ = 2vφ by x³ and integrate by parts. The boundary terms vanish, and

−3(m₂ − m₁ − v m₃) = 2v m₃, so v m₃ = 3(m₂ − 1).

Put δ = δ* into the first result:

K = 9Pδ*/(2m₃) = 9G(m₂ − 1)/m₃ = 3vG.

This is the K of the second derivation. For v = 1/4, m₃ = 12(m₂ − 1) = 1.312 and K = 3G/4 = 3.43 Pδ*.

**Tin on copper at 250 °C**

The inputs are rough typical values: D = 1000 µm²/s, a copper solubility of 0.025 and a channel drop of 0.001 as atomic fractions, γ = 0.10 J/m², and λ = 1. The compound volume per copper atom is 1.157 times the atomic volume of the melt; this factor converts atomic fractions into Ωc. The capillary length is l = 0.904 nm. Then

P = 1000 × 0.001 × 1.157 = 1.157 µm²/s

G = 1000 × 0.025 × 1.157 × 0.000904 = 0.02615 µm³/s

K = 0.75 × 0.02615 = 0.0196 µm³/s

δ* = 2 × 0.109 × 25 × 0.904 nm = 4.9 nm.

From R̄₀ = 0.50 µm, 600 s of growth give

R̄ = (0.125 + 0.0196 × 600)^(1/3) = 2.28 µm.

The mean layer thickness is V/A = (2m₃/3m₂)R̄ = 1.80 µm. The length G/P is 0.023 µm, well below R̄₀, so the gap relaxes quickly: R̄²/P is 0.22 s at the start, against 4.8 s for R̄³/G. The curvature of the scallops raises the copper density of the melt by about 4.5 % of the channel drop at the start and 1 % at the end. This small change of Δc is neglected, and P is kept constant.

The growth law and copper balance were also integrated for 40 000 scallops, without imposing a constant area or a gap width. The exchange length λR̄ was kept, and with it the origin of the cube root. Starting from the steady distribution with a gap three times too wide, the mean radius after 600 s was 2.28 µm and the gap 4.96 nm. The scallop/melt area rose by 2.5 % while the volume grew 4.7-fold. The slope of R̄³ against time in the second half of the run agreed with that in the second quarter to 0.03 %.

A distribution with a step at its top gave K/G = 0.58, near the predicted 0.5625 and far from 0.75. A Gaussian start gave K/G = 0.82, about 10 % above 3/4. No steady state of this model has v > 1/4, so this value must be transient. The distribution had moved much closer to φ: the largest difference between the cumulative distributions fell from 0.15 to 0.03. In both runs R̄³ was still nearly linear in time, with the two slopes differing by about 2 % and 1 %. A nearly linear R̄³ therefore does not show that the prefactor has reached its final value. The complete figures are in the numerical output.

In a real joint the melt may not be saturated at the start. A saturated melt 100 µm deep holds as much copper as a copper layer 1.04 µm thick, while the compound present after 600 s, including the starting layer, holds as much as 0.65 µm of copper. If the tin starts pure, dissolution thus takes more copper than growth, and the law can apply only after saturation. The model does not say how far this early stage shifts the final radius. A time of 600 s is also long for an ordinary reflow step, which lasts roughly a minute or so above melting.

Diffusion through the solid, with a rough growth constant of 3 × 10⁻⁴ µm²/s, would by itself thicken the layer at about 8 % of the rate found here at 600 s. This ratio rises in proportion to R̄, since the solid rate falls as 1/R̄ and the rate found here as 1/R̄². At a fixed gap the two supplies would add. If the gap is free to adjust and the extra copper enters the common balance, constant area still requires R_c = R̄. The channels then become narrower and K stays at 3G/4, as long as they remain open. The exchange length is uncertain too: λ = 2 halves K and lowers the final radius to 1.82 µm, with the other inputs fixed. Cu₃Sn, faceting and departures from the hemisphere are left out.

**What each derivation assumes**

Both use hemispheres, a saturated melt and channels of length R̄ whose walls take up no copper. The first adds three assumptions: constant footprint, constant gap and constant moments. It needs no law for the exchange between scallops, so it holds for the stepped distribution as well as for the smooth one. In the simulations K agreed with 9Pδ/(2m₃), evaluated with the final gap and m₃, to about 1 % for all three starts. The price is that δ and m₃ must be supplied from elsewhere.

The second assumes a capillary exchange law with a mean-field length proportional to R̄. In return it yields the near-constancy of the area and, once the upper edge of the initial distribution is given, the gap, the steady size distribution and the prefactor. It also changes how the result depends on the inputs. At a fixed gap, K is proportional to Δc. If the gap is free to adjust, K = 3G/4 does not contain Δc at all: a larger drop along the channels makes them narrower and leaves the growth rate unchanged. This holds while R̄ ≫ G/P and while δ* stays well above atomic size: a drop of 0.01 would already give 0.5 nm, where a continuum channel with the bulk diffusivity has no meaning. The model also contains no force between the channel walls, so it does not show that the width in a real joint is set by this balance rather than by wetting. For a very small Δc, G/P becomes comparable with R̄, the gaps are no longer thin, and both derivations lose their common basis, the nearly covered plate.

The exponent rests on less than the prefactor. For a conserved footprint and a steady shape of the distribution, it requires that the average supply per scallop be independent of the mean radius. With channels of length R̄ this means a steady gap. If the channel width itself varied with R̄, the first derivation would give R̄² dR̄/dt proportional to δ(R̄), and the cube root would be lost. The second derivation finds a steady gap because it takes the exchange length as λR̄. With a fixed exchange length, G would be replaced by a quantity proportional to R̄. The gap δ* would then widen in proportion to R̄, and the growth would be parabolic.

Computed values

```
temperature: 523.15 K
Cu diffusivity in melt: 1000 um^2/s
Cu solubility: 0.025 atomic fraction
channel concentration drop: 0.0010 atomic fraction
interface tension: 0.10 J/m^2
molar volume Cu6Sn5: 118 cm^3/mol
molar volume liquid Sn: 17 cm^3/mol
molar volume Cu: 7.1 cm^3/mol
exchange length / mean radius: 1.0
start radius: 0.50 um; time: 600 s
compound volume per Cu / melt atom volume: 1.1569
capillary length: 0.904 nm
supply coefficient P: 1.1569 um^2/s
exchange coefficient G: 0.02615 um^3/s
moments m2, m3: 1.10937, 1.31245
K/(P gap) = 9/(2 m3): 3.4287
predicted gap: 4.945 nm
predicted K: 0.01961 um^3/s
gap relaxation time at start: 0.216 s
ripening time R^3/G at start: 4.780 s
radius at 60 s, formula / simulation: 1.092 / 1.093 um
radius at 300 s, formula / simulation: 1.818 / 1.819 um
radius at 600 s, formula / simulation: 2.283 / 2.283 um
self-similar start: K/G = 0.7502, late/early slope of R^3 = 1.0003
  final gap = 4.955 nm, K/(supply form) = 0.9977
  area factor = 1.0247, volume factor = 4.678, scallops left = 1966 of 40000
stepped start: K/G = 0.5815, late/early slope of R^3 = 0.9796
  final gap = 3.497 nm, K/(supply form) = 1.0111
  area factor = 1.0249, volume factor = 4.036, scallops left = 2356 of 40000
Gaussian start: K/G = 0.8230, late/early slope of R^3 = 0.9911
  final gap = 5.547 nm, K/(supply form) = 1.0109
  area factor = 1.0008, volume factor = 5.284, scallops left = 1674 of 40000
shape distance, self-similar run at end: 0.0004
shape distance, Gaussian run start / end: 0.1527 / 0.0260
mean layer thickness at end: 1.800 um
open channel area / footprint at end: 0.00195
melt excess / channel drop at end: 0.00990
capillary length / radius at end: 3.96e-04
diffusion time R^2/D at end: 0.00521 s
Cu held in layer at end: 0.650 um of Cu
Cu to saturate 100 um of melt: 1.044 um of Cu
rough solid growth constant: 3.0e-04 um^2/s
solid-state / channel growth rate at end: 0.0842
end radius if exchange length doubles: 1.818 um
```
